# Remaining trapping time of a carrier with waiting-time exponent one half

**Question**

I am modelling carriers that are captured, released and captured again in a disordered film. The probability that a stay in a trap lasts longer than \(t\) falls as \(\Psi(t)\simeq A\,t^{-1/2}\) at late times. I was asked to show that a carrier found in a trap at late time \(t\) has probability one half of remaining unreleased until \(2t\).

My attempt was

\[
\frac{\Psi(2t)}{\Psi(t)}\to\frac{1}{\sqrt2}\approx0.707 ,
\]

which is not one half. The constant \(A\) does drop out, so I thought I was close. What have I computed instead, and how does the right calculation go? Does the time spent free between traps matter? And would the number survive in a real material?

**Answer**

Your ratio answers a different question. It is the probability of lasting until \(2t\) for a carrier that has sat in one trap since time zero. A carrier merely found in a trap at \(t\) may have been released and recaptured many times, and its present stay may have begun at any moment before \(t\). You must average over that moment.

**The model and where the exponent comes from**

The first capture happens at time 0. Trapped stays \(W_1,W_2,\dots\) alternate with free flights \(F_1,F_2,\dots\). All are independent, stays share one distribution and so do flights. I assume that \(\sqrt t\,\Psi(t)\to A>0\), with \(\Psi(t)=P(W>t)\), and that the mean flight time \(\tau\) is finite.

A band tail can produce such a law. Let trap depths have density \(e^{-E/E_0}/E_0\) and let a trap of depth \(E\) release at rate \(\nu e^{-E/kT}\). Then

\[
\Psi(t)=\int_0^\infty\frac{dE}{E_0}\,e^{-E/E_0}\exp\!\left(-\nu t\,e^{-E/kT}\right).
\]

Put \(y=\nu t\,e^{-E/kT}\) and \(\alpha=kT/E_0\). Then \(dE=-kT\,dy/y\) and \(e^{-E/E_0}=(y/\nu t)^\alpha\), so

\[
\Psi(t)=\alpha(\nu t)^{-\alpha}\int_0^{\nu t}y^{\alpha-1}e^{-y}\,dy .
\]

For \(E_0=2kT\) the exponent is \(\alpha=1/2\). The integral tends to \(\Gamma(1/2)=\sqrt\pi\), which gives \(A=\sqrt\pi/(2\sqrt\nu)\).

**Splitting by the latest capture**

Let \(T_0=0\) and \(T_n=\sum_{i=1}^n(W_i+F_i)\) be the capture times, and let \(M(t)=\sum_n P(T_n\le t)\) be the mean number of captures up to \(t\), including the first. Write \(P(t,s)\) for the probability that the carrier is trapped at \(t\) and is not released before \(t+s\).

This event requires, for some \(n\), that \(T_n\le t\) and \(W_{n+1}>t+s-T_n\). Two different \(n\) cannot both qualify, because the next capture then falls after \(t+s\). The stay \(W_{n+1}\) is independent of \(T_n\), so summing over \(n\) gives

\[
P(t,s)=\int_{[0,t]}M(dt')\,\Psi(t+s-t') .
\]

**The capture count at late times**

Let \(w(p)\) and \(f(p)\) be the means of \(e^{-pW}\) and \(e^{-pF}\). Independence gives a mean of \((wf)^n\) for \(e^{-pT_n}\), and the geometric sum is

\[
\hat M(p)=\int_{[0,\infty)}e^{-pt}M(dt)=\frac{1}{1-w(p)f(p)} .
\]

Integration by parts, followed by \(t=v/p\), gives

\[
1-w(p)=p\int_0^\infty e^{-pt}\Psi(t)\,dt=\int_0^\infty e^{-v}\,\Psi(v/p)\,dv .
\]

Divide by \(\sqrt p\). At fixed \(v\), \(\Psi(v/p)/\sqrt p\to A v^{-1/2}\) as \(p\to0\). Since \(\Psi(t)\le Ct^{-1/2}\) for some constant \(C\) and all \(t>0\), the integrand is bounded by the integrable function \(Ce^{-v}v^{-1/2}\), and the limit may be taken inside:

\[
\frac{1-w(p)}{\sqrt p}\to A\int_0^\infty e^{-v}v^{-1/2}dv=A\sqrt\pi .
\]

For the flights, \(1-e^{-x}\le x\) gives \(1-f(p)\le p\tau\), which is smaller than \(\sqrt p\). Because \(1-wf=(1-w)+w(1-f)\), the flights drop out at leading order:

\[
\sqrt p\,\hat M(p)\to\frac{1}{A\sqrt\pi}.
\]

To return to time, measure captures in units of \(t\): \(\mu_t(dx)=t^{-1/2}M(t\,dx)\). For every \(q>0\),

\[
\int e^{-qx}\mu_t(dx)=t^{-1/2}\hat M(q/t)\to\frac{1}{A\sqrt{\pi q}} .
\]

The measure \(\mu(dx)=dx/(\pi A\sqrt x)\) has this same transform, since \(\int_0^\infty e^{-qx}x^{-1/2}dx=\sqrt{\pi/q}\).

We need the limit of \(\int g\,d\mu_t\) for a function \(g\) that is continuous on \([0,1]\) and zero beyond. Write \(g(x)=e^{-x}h(e^{-x})\). On \([0,1]\), \(h\) is bounded with one jump, at \(e^{-1}\).

- If \(h\) is a polynomial, convergence follows from the transforms at \(q=1,2,\dots\).
- If \(h\) is continuous, polynomials approximate it uniformly, and the error is controlled because \(\int e^{-x}\mu_t(dx)\) stays bounded.
- For our \(h\), enclose it between two continuous functions that differ only near the jump. The limiting measure gives a short interval little weight, so the two bounds can be brought together.

Hence \(\int g\,d\mu_t\to\int g\,d\mu\). This avoids assuming that \(M\) has a smooth density at each instant.

**The integral**

Take \(s=ct\) with \(c>0\) and set \(t'=tx\):

\[
P(t,ct)=\int_{[0,1]}\sqrt t\,\Psi\big(t(1+c-x)\big)\,\mu_t(dx).
\]

The argument \(u=t(1+c-x)\) is at least \(ct\), so it is late for every \(x\). Therefore

\[
\sqrt t\,\Psi(u)=\frac{\sqrt u\,\Psi(u)}{\sqrt{1+c-x}}\to\frac{A}{\sqrt{1+c-x}}
\]

uniformly on \([0,1]\). The mass \(\mu_t([0,1])\) is bounded, so the uniform error vanishes in the integral. The two factors of \(A\) cancel:

\[
P(t,ct)\to\frac1\pi\int_0^1\frac{dx}{\sqrt{x(1+c-x)}} .
\]

Substitute \(x=(1+c)\sin^2\theta\). Then \(dx=2(1+c)\sin\theta\cos\theta\,d\theta\), while the square root is \((1+c)\sin\theta\cos\theta\). The integrand becomes \(2\,d\theta\), and the upper limit satisfies \(\sin\theta=1/\sqrt{1+c}\):

\[
P(t,ct)\to\frac2\pi\arcsin\frac1{\sqrt{1+c}} .
\]

For \(c=1\) the angle is \(\pi/4\), so

\[
P(t,t)\to\frac2\pi\cdot\frac\pi4=\frac12 .
\]

This is the joint probability of being trapped at \(t\) and staying. To condition on being trapped, note that \(P(\text{trapped at }t)\ge P(t,ct)\) for every \(c>0\). Let \(t\to\infty\) first and then \(c\to0\): the lower bound tends to \((2/\pi)\arcsin1=1\). The carrier is almost surely trapped at late times, and the conditional probability has the same limit, one half.

**Why one half, and what changes it**

For \(c=1\) the weight \(1/\sqrt{x(2-x)}\) is symmetric about \(x=1\), and its integral from 0 to 2 is \(\pi\). It describes where the last capture before \(2t\) falls. By symmetry that capture is equally likely to lie before or after \(t\), and the carrier stays put in the first case.

The symmetry belongs to the exponent one half. For a tail \(t^{-\alpha}\) with \(0<\alpha<1\), the same steps give \(\hat M\propto p^{-\alpha}\), hence a capture density proportional to \(x^{\alpha-1}\), and the weight becomes \(x^{\alpha-1}(2-x)^{-\alpha}\). Compare a point \(x<1\) with its mirror image \(2-x\):

\[
\frac{x^{\alpha-1}(2-x)^{-\alpha}}{(2-x)^{\alpha-1}x^{-\alpha}}=\left(\frac{2-x}{x}\right)^{1-2\alpha}.
\]

For \(\alpha<1/2\) the early half carries more weight and the probability exceeds one half. For \(\alpha>1/2\) it is below one half.

The starting time matters too. If captures began a time \(t_0\) before your clock was started, the true age at clock reading \(t\) is \(t_0+t\), and a further wait \(t\) corresponds to \(c=t/(t_0+t)\). With \(t_0=9t\), \(c=0.1\) and the limiting probability is 0.805. In the other direction, waiting until \(10t\) from a correctly set clock means \(c=9\), with probability 0.205. For large \(c\) the law falls as \(2/(\pi\sqrt c)\), so long further stays remain fairly likely.

By contrast, if all traps had one release rate \(r\), a trapped carrier would last a further time \(t\) with probability \(e^{-rt}\), which tends to zero.

**A worked case**

Take holes in the valence-band tail of hydrogenated amorphous silicon, with rough values \(E_0=50\) meV, \(\nu=10^{12}\ \mathrm{s^{-1}}\) and \(\tau=1\) ps. The exponent is one half at \(T=E_0/(2k)=290.1\) K, where \(kT=25.0\) meV. Observe at \(t=0.10\ \mu\mathrm s\), so that \(\nu t=10^5\). Then

\[
\Psi(t)\approx\frac{\sqrt\pi}{2\sqrt{10^5}}=0.00280 .
\]

Your ratio therefore describes about 0.3% of the carriers, those still in their first trap. The mean capture count follows from \(\mu\):

\[
M(t)\approx\sqrt t\int_0^1\frac{dx}{\pi A\sqrt x}=\frac{2\sqrt t}{\pi A}=\frac{2}{\pi\Psi(t)}\approx227 .
\]

I also solved the rate equations for the free and trapped populations numerically, starting with a free carrier. They give 227.1 captures, a joint probability of 0.5000, and a probability \(1.14\times10^{-3}\) of being free at \(t\). The conditional probability is

\[
\frac{0.50000}{1-0.00114}=0.5006 .
\]

So a hole found trapped at 0.10 µs (100 ns) remains until 0.20 µs with probability 0.501 in this model. Observed at 0.10 ns instead, the figure is 0.519, and at 0.01 ns it is 0.565: the result is a late-time limit.

The joint value is so close to one half because I chose \(\tau=1/\nu\). To see this, write the release rate as \(r=\nu e^{-E/kT}\). Its density is \(1/(2\sqrt{\nu r})\) on \(0<r<\nu\), and

\[
\hat\Psi(p)=\int_0^\nu\frac{dr}{2\sqrt{\nu r}\,(p+r)}=\frac{\arctan\sqrt{\nu/p}}{\sqrt{\nu p}}=\frac{\pi}{2\sqrt{\nu p}}-\frac1\nu+\dots
\]

With exponentially distributed flights and a free start, \(f=1/(1+p\tau)\) and

\[
\hat M=\frac{f}{1-wf}=\frac{1}{p(\hat\Psi+\tau)}=\frac{2}{\pi}\sqrt{\frac{\nu}{p}}-\frac{4}{\pi^2}(\nu\tau-1)+\dots
\]

The constant term acts as a small weight at \(t'=0\) and shifts the joint probability by \(-(4/\pi^2)(\nu\tau-1)\Psi(2t)\). It vanishes for \(\nu\tau=1\). For \(\tau=10\) ps, with \(\Psi(2t)=0.00198\), the shift is \(-0.0072\). The rate equations give 0.4928, in agreement, and 0.4993 at \(100t\), where the deviation is ten times smaller.

A quite different law with the same exponent, integer waiting times with survival \((n+1)^{-1/2}\), gives 0.5085 at \(n=1500\) and 0.5043 at \(n=6000\). Removing the \(n^{-1/2}\) correction leaves 0.5000.

**How far a real film may depart from this**

Temperature moves the number strongly. With \(E_0\), \(\nu\), \(\tau\) and \(t\) held fixed, the probability is 0.54 at 270 K (\(\alpha=0.465\)) and 0.42 at 330 K (\(\alpha=0.569\)), in the direction derived above. An uncertain tail slope acts through the same exponent, so one half should not be expected of a sample whose \(\alpha\) is known only roughly. Deep defects at \(5\times10^{15}\ \mathrm{cm^{-3}}\) and 0.60 eV, against \(5\times10^{19}\ \mathrm{cm^{-3}}\) tail states and with equal capture coefficients, raise the result to 0.514. These defects hold their holes far longer than \(t\), so their effect grows with the number of captures: the result is 0.61 at \(100t\), and also 0.61 at \(t\) if their capture coefficient is ten times larger. Ending the tail at 0.50 eV gives 0.494. These are model results with rough inputs, not measurements. A charge-trap memory layer with a narrow range of deep levels need not have this waiting-time law at all, and the one-half rule should not be used there as a retention rule.

Tunnelling between tail states needs more care. With a localization length of 0.5 nm, a trap 288 meV deep, whose mean stay \(e^{E/kT}/\nu\) equals \(t\), has on average 0.13 shallower neighbours to which a hop is faster than direct release. Let \(r\) be the deep trap's release rate, \(b\) the hop rate back from a neighbour shallower by \(\Delta\), and \(g=e^{\Delta/kT}\). The upward hop has rate \(b/g\), and the neighbour releases at rate \(rg\). Per unit time spent in the deep trap, the escape rate to the band is

\[
r+\frac bg\,\frac{rg}{b+rg}=r\left(1+\frac{b}{b+rg}\right)<2r .
\]

Time spent in the neighbour only delays escape further, so one such neighbour at most doubles the release rate. Doubling the rate of every second depth level in the calculation leaves 0.500, as it must, since a change that is the same at all depths only rescales \(A\). The share of traps with such a neighbour grows with depth; doubling the rate for that share alone gives 0.497. Here "unreleased" means not released to the band; a hop to a neighbour does not count as release. Clusters of several neighbours are not covered by this bound. For a trap of the same 288 meV depth, deeper neighbours within reach by \(2t\) number about 0.02. Both counts scale as the tail density times the cube of the localization length. At 1 nm they become 1.0 and 0.15, and the one-neighbour bound no longer covers a typical trap.

Return to the trap just left can also matter. The model draws a fresh trap at each capture, but in a film the traps stay in place. With a free-hole mobility of 1 cm²/Vs and diffusion constant \(D\), a flight of 1 ps covers about \(\sqrt{6D\tau}=3.9\) nm, while the traps are about 2.7 nm apart. Suppose a released hole soon returns to the same trap with probability \(R\), equal for all traps. Its repeated stays there add up to one exponential stay with release rate \(r(1-R)\), and the arcsine law applies to that total. The present stay alone ends at the faster rate \(r\), which replaces \(c\) by \(c/(1-R)\). For \(c=1\) the probability of remaining unreleased becomes

\[
\frac2\pi\arcsin\frac1{\sqrt{1+1/(1-R)}} .
\]

With \(R=0.36\), taken as an example, this is 0.43. A rough diffusion-and-capture estimate with the inputs above puts the direct return probability between 0.28 and 0.49 for capture radii from 1.0 to 0.5 nm, which gives 0.45 to 0.39. One half is then the probability that the hole has not left its trap for good by \(2t\), quick returns included. Returns by way of other traps act in the same way at late times, because an excursion through a few shallow traps is short compared with \(t\); \(R\) should then be the total return probability. For fixed traps on a simple cubic lattice, where every return passes through another trap and \(R=0.34\), the formula gives 0.434 and a simulation at \(\nu t=10^5\) gives \(0.436\pm0.004\).

Trap filling and the field have small effects for these inputs. At a hole density of \(10^{14}\ \mathrm{cm^{-3}}\), the holes amount to 0.06% of the tail states deeper than \(kT\ln(\nu t)=288\) meV, so trap filling is negligible. In a field of 0.01 MV/cm the potential drop over a localization length is 0.5 meV, against \(kT=25\) meV. With a free-hole mobility of 1 cm²/Vs, the mean drift by \(2t\) is 32 nm and the diffusive spread 40 nm, in a film 1000 nm thick, so about 7% of the holes reach a contact by \(2t\) if they start evenly throughout the film. Many of those created within tens of nanometres of a contact can be lost. In a much thinner film both drift and diffusion would carry many holes out. A much stronger field would do so through drift, which at fixed mobility grows in proportion to the field. The numerical output below lists the inputs and the remaining values.

## Numbers as computed

```
Tail slope E0: 50.0 meV
Temperature for exponent 1/2: 290.1 K
Thermal energy kT: 25.00 meV
Release prefactor: 1.0e+12 1/s
Mean free time: 1.0 ps
Observation time t: 0.10 us
Survival of one stay to t: 0.002802
Survival of one stay to 2t: 0.001982
Stay to 2t if never released since 0: 0.7071
Limiting integral for 2t: 0.500000
Stay until 1.1 t: master eq. 0.80502, law 0.80502
Stay until 2.0 t: master eq. 0.50000, law 0.50000
Stay until 10.0 t: master eq. 0.20483, law 0.20483
Mean captures by t: 227.1, law 227.2
Mean captures by 2t: 321.2
Probability of being free at t: 1.14e-03
MAIN: stay from t to 2t, given trapped: 0.50057
Same, observed at 0.01 ns: 0.56486
Same, observed at 0.10 ns: 0.51865
Same, observed at 1.00 ns: 0.50574
Same, observed at 10.00 ns: 0.50180
Lattice law, n = 1500: 0.50850
Lattice law, n = 6000: 0.50425
Lattice law, extrapolated: 0.49999
Free time 10 ps, trapped and staying, at t: 0.49283
Free time 10 ps, same, at 100 t: 0.49928
All release rates doubled: 0.50024
Half the traps with doubled rates: 0.50044
At 270 K (exponent 0.465): 0.5407
At 330 K (exponent 0.569): 0.4215
Tail density: 5.0e+19 cm^-3
Deep defects: 5.0e+15 cm^-3, 0.60 eV
With deep defects: 0.51361
Bound on defect effect: 0.0321
Tail cut at 0.50 eV: 0.49448
Depth released by about t: 288 meV
Tail states deeper than that: 1.58e+17 cm^-3
Hole density: 1.0e+14 cm^-3; filling 6.3e-04
Localization length: 0.50 nm
Shallower neighbours with fast hop: 0.130 per trap
Largest release gain in pair test: 1.991
Deeper neighbours within reach by 2t: 0.0188 per trap
Field: 0.010 MV/cm
Field drop over localization length: 0.50 meV
Free-hole mobility: 1.0 cm2/Vs
Mean drift by 2t: 32.1 nm
Diffusive spread by 2t: 40.1 nm
Film thickness: 1000 nm
```
